Gate Resistance of a MOSFET Channel at Zero Drain Bias

A silicon MOSFET has a channel 1 µm long and 2 µm wide, with a resistance of 2286 Ω from source to drain. Source and drain are grounded and a small 1 GHz voltage is applied to the gate. Treated as a distributed line, the channel gives a gate impedance with a reactance of about −12 kΩ and a resistance of 190.5 Ω. The gate is insulated, yet it shows a resistance, and

2286 Ω / 12 = 190.5 Ω.

The gate charge has to be matched by electrons that enter through the two ends of the channel. Their motion dissipates power, and the factor 1/12 follows from how the current is distributed along the channel.

**Assumptions and conventions**

The coordinate x runs from the source at 0 to the drain at L, and ξ = x/L. The width is W and the mobility is μ. The magnitude of the inversion charge per area is n, so the channel carries the charge −n. The quasi-Fermi voltage of the electrons is V, measured from the source. Small signals vary as exp(jωt), with ω > 0, and their amplitudes are written v, v_g, i and I_g. The current i is positive towards the drain, and I_g is positive into the gate.

(A1) Source, drain and body have no dc voltage between them and are at ac ground.
(A2) The channel is uniform along x, and the current follows the local gradient of V.
(A3) The gate electrode is an equipotential and the oxide does not leak.
(A4) All the gate charge is imaged in the channel, with total capacitance C. Proposition 1 removes this assumption.

**Lemma 1 (the channel is a linear RC line).** With R = L/(Wμn₀), where n₀ is the bias value of n,

i = −(L/R) dv/dx,
di/dx = jω(C/L)(v_g − v).

Proof. Drift and diffusion together give

i = −Wμn ∂V/∂x.

Write n = n₀ + n₁ and V = 0 + v. Then

i = −Wμn₀ dv/dx − Wμn₁ dv/dx.

The second term is a product of two small quantities and drops out at first order. A gate-induced change of μ drops out for the same reason. Since Wμn₀ = L/R, the first equation follows.

Conservation of the charge −n reads

∂(−Wn)/∂t + ∂i/∂x = 0, so di/dx = jωWn₁.

By (A4), Wn₁ = (C/L)(v_g − v), which gives the second equation. ∎

At nonzero drain bias the dc gradient V₀′ is not zero. The term −Wμn₁V₀′ then survives at first order, and the results below do not carry over.

**Theorem 1.** Under (A1) to (A4) the gate impedance Z = v_g/I_g is

Z = (q coth q)/(jωC), q = ½√(jωRC),

and its expansion at low frequency is

Z = 1/(jωC) + R/12 − jωR²C/720 − (R/12)(ωRC)²/2520 + …

Proof. Let u = v_g − v be the voltage between gate and channel. Because v_g does not depend on x, u″ = −v″. Lemma 1 gives v″ = −(R/L) di/dx, hence

u″ = (R/L) jω(C/L) u = (4q²/L²) u.

The general solution, centred on the middle of the channel, is

u = A cosh[2q(ξ − ½)] + B sinh[2q(ξ − ½)].

Both ends are grounded, so u = v_g at ξ = 0 and at ξ = 1. Subtracting these two conditions gives 2B sinh q = 0. The zeros of sinh and cosh lie on the imaginary axis, whereas q has a phase of 45°. Neither function vanishes, so B = 0 and A = v_g/cosh q.

The gate current charges the whole line:

I_g = jωC ∫₀¹ u dξ
= jωC (v_g/cosh q)(2 sinh q)/(2q)
= jωC v_g (tanh q)/q.

Dividing v_g by I_g gives the closed form.

For the expansion, set q coth q = 1 + aq² + bq⁴ + dq⁶ + … and multiply by (sinh q)/q. The product must be cosh q:

(1 + aq² + bq⁴ + dq⁶)(1 + q²/6 + q⁴/120 + q⁶/5040)
= 1 + q²/2 + q⁴/24 + q⁶/720 + …

Equal powers give

a = 1/2 − 1/6 = 1/3,
b = 1/24 − a/6 − 1/120 = −1/45,
d = 1/720 − b/6 − a/120 − 1/5040 = 2/945.

With s = jωRC and q² = s/4,

q coth q = 1 + s/12 − s²/720 + s³/30240 + …

Division by jωC turns s/12 into R/12, because s/(jωC) = R. The next term becomes −Rs/720 = −jωR²C/720. The last becomes Rs²/30240 = −R(ωRC)²/30240, and 30240 = 12 × 2520. ∎

**Remark 1 (what low frequency means).** The resistance is

Re Z = (R/12)[1 − (ωRC)²/2520 + …].

The large denominator makes R/12 a good value well past ωRC = 1. The closed form gives 12 Re Z/R = 0.9996 at ωRC = 1 and 0.963 at ωRC = 10. The series itself converges for |q| < π, that is for ωRC < 4π² ≈ 39, since the nearest poles of q coth q are at q = ±jπ.

**Remark 2 (high frequency).** When |q| is large, coth q tends to 1 and

Z → q/(jωC) = ½√(R/(jωC)),
Re Z → ½√(R/(2ωC)).

The second line uses cos 45° = 1/√2. The channel now follows the gate except near its ends, where u decays over the distance L√(2/(ωRC)). Charge moves in and out of these two end regions, and the resistance falls as 1/√ω. At ωRC = 30 this limit gives 12 Re Z/R = 6/√60 = 0.775, while the closed form gives 0.772. A fixed resistor R/12 in series with C misses this fall. The 1/√ω law needs (A4). Any capacitance from the gate that bypasses the channel, to the body or through overlaps, makes the fall start earlier and become steeper, tending to ω^(−3/2).

**Lemma 2 (power balance).** At every frequency, under the assumptions of Theorem 1,

Re Z = R ∫₀¹ |i/I_g|² dξ.

Proof. Integrating the second equation of Lemma 1 over the channel gives I_g = ∫(di/dx)dx. Put v_g = u + v:

v_g I_g* = ∫ u (di/dx)* dx + ∫ v (di/dx)* dx.

In the first integral (di/dx)* = −jω(C/L)u*, so that integral is purely imaginary: it is the reactive power of the capacitance. Integrate the second by parts. The boundary terms vanish because v = 0 at both ends, and dv/dx = −(R/L)i, so

∫ v (di/dx)* dx = −∫ (dv/dx) i* dx = (R/L)∫|i|² dx.

The left side is Z|I_g|². Taking real parts and dividing by |I_g|² proves the lemma. ∎

**Corollary 1 (the origin of 1/12).** At low frequency v is much smaller than v_g, so the gate supplies every part of the channel equally and di/dx = I_g/L. Both ends have the same voltage, so ∫i dx = 0. These two conditions fix

i = I_g(ξ − ½).

Half the current leaves through each end, and none crosses the middle. Lemma 2 then gives

Re Z = R ∫₀¹ (ξ − ½)² dξ = R/12.

The number 1/12 is the mean square of a quantity spread evenly between −½ and ½.

**Corollary 2 (other terminations, low frequency).** If the drain is left open, i(L) = 0 and i = I_g(ξ − 1). The boundary term at the drain still vanishes, now because i = 0 there, and

Re Z = R ∫₀¹ (1 − ξ)² dξ = R/3.

This agrees with Theorem 1. By symmetry, the line grounded at both ends is two half lines in parallel, each open at the middle. Each half has resistance R/2 and so contributes (R/2)/3 = R/6. Two equal impedances in parallel give half of one, which is R/12.

If a resistance R_s sits between each end and ground, then v(L) = R_s i(L) and v(0) = −R_s i(0). The boundary terms in Lemma 2 add R_s(|i(0)|² + |i(L)|²). Each end carries half the gate current, so

Re Z = R/12 + R_s(¼ + ¼) = R/12 + R_s/2.

**Gate charge that is not imaged in the channel**

Part of the gate field ends on the depletion charge of the body. Let ψ be the surface potential, c_ox the oxide capacitance per area and V_fb the flat-band voltage. For a thin inversion sheet on a uniformly doped body,

V_G − V_fb = ψ + γ√ψ + n/c_ox.

Here γ√ψ is the depletion charge divided by c_ox, and n depends only on ψ − V. Define c_d = c_ox γ/(2√ψ) and c_i = dn/d(ψ − V). The small-signal form of the charge balance is

c_ox(v_g − ψ₁) = c_d ψ₁ + c_i(ψ₁ − v).

With S = c_ox + c_d + c_i it gives ψ₁ = (c_ox v_g + c_i v)/S. The changes of gate charge and inversion charge are therefore

c_ox(v_g − ψ₁) = c_gg v_g − c_gc v,
c_i(ψ₁ − v) = c_gc v_g − c_cc v,

with c_gg = c_ox(c_d + c_i)/S, c_gc = c_ox c_i/S and c_cc = c_i(c_ox + c_d)/S. The same c_gc appears in both lines. This reciprocity is what produces a square in the next result. Capital letters denote these capacitances multiplied by WL.

**Proposition 1.** Under (A1) to (A3) and this charge model, as ω → 0,

Z = 1/(jωC_gg) + (C_gc/C_gg)² R/12 + O(ω).

Proof. The channel voltage v is of order ω, so to lowest order di/dx = jωC_gc v_g/L. With i = −(L/R)dv/dx,

d²v/dξ² = −jωRC_gc v_g.

The solution that vanishes at both ends is

v = jωRC_gc v_g ξ(1 − ξ)/2.

Its average over the channel contains ½(½ − ⅓) = 1/12. The gate current is then

I_g = jωC_gg v_g − jωC_gc⟨v⟩
= jωC_gg v_g (1 − jωRC_gc²/(12C_gg)).

Inverting, with 1/(1 − ε) = 1 + ε + …, gives

Z = (1/(jωC_gg))(1 + jωRC_gc²/(12C_gg) + …),

which is the statement. ∎

A lossless capacitance C_p from gate to ac ground is covered by replacing C_gg with C_gg + C_p. The dissipation for a given gate voltage is unchanged, but the gate current is larger, so the series resistance is smaller.

**The example in numbers**

The device has a TiN gate on 5 nm of SiO₂, an acceptor density of 10¹⁷ cm⁻³, a mobility of 300 cm²/Vs and a gate voltage of 2 V at 300 K. The material inputs are rough typical values. From here on q is the elementary charge and no longer the line parameter of Theorem 1, k is Boltzmann's constant and T the temperature. With a relative permittivity of 3.9, c_ox = 0.691 µF/cm². An intrinsic density of 10¹⁰ cm⁻³ and kT/q = 25.85 mV give the bulk potential

φ_F = 25.85 mV × ln(10⁷) = 0.417 V.

The TiN work function is taken as 4.60 eV, and the silicon affinity and gap as 4.05 and 1.12 eV, so

V_fb = 4.60 − (4.05 + 0.56 + 0.417) = −0.427 V.

The body factor, with silicon permittivity ε_s = 11.7ε₀ and acceptor density N_A, is γ = √(2qε_sN_A)/c_ox = 0.264 V^½.

The electrons are placed in one two-dimensional subband with two valleys and in-plane mass m = 0.19 m_e:

n = qN₂ ln{1 + exp[q(ψ − V − ψ₀)/kT]}, N₂ = 2mkT/(πħ²).

The subband is set 0.10 eV above the surface band edge, so ψ₀ = 0.56 + 0.417 + 0.10 = 1.077 V. Solving the charge balance numerically for V = 0 gives ψ = 1.095 V. The oxide then carries 2.427 − 1.095 = 1.332 V, and

n = 0.6906 × (1.3317 − 0.2638√1.0950) = 0.729 µC/cm².

The channel resistance is

R = (1/2)/(300 × 0.729 × 10⁻⁶) = 2286 Ω,

where 1/2 is L/W. Differentiating the charge balance gives C_gc = 13.210 fF and C_gg = 13.277 fF.

Taking C = C_gc, the time constant is RC = 30.2 ps, and at 1 GHz ωRC = 0.190. This is well inside the low-frequency range. The channel voltage is largest in the middle, where ξ(1 − ξ)/2 = 1/8, and it reaches 0.190/8 = 2.4 percent of v_g. In the ideal line the resistance falls 10 percent below R/12 at ωRC = 17.3, which is 91 GHz. With the body included, the line charges through C_cc = 14.87 fF, and C_gg − C_gc²/C_cc ≈ 1.5 fF bypasses it. The resistance then falls 10 percent below its low-frequency value already near 55 GHz, and near 46 GHz with the overlap capacitance considered below.

Proposition 1 multiplies R/12 by (13.210/13.277)² = 0.990, which gives 188.6 Ω. The body matters more when there are fewer electrons. At a gate voltage of 0.90 V, with the mobility held at 300 cm²/Vs, the same model gives R/12 = 3505 Ω and a factor of 0.8882, hence 3113 Ω. These figures show the trend only. Near threshold the charge depends strongly on the subband energy, which is held here at 0.10 eV. A self-consistent Schrödinger–Poisson solution at 0.90 V puts the lowest subband about 0.065 eV above the band edge and gives R/12 ≈ 1840 Ω with a factor of about 0.95, when all subbands are kept and the oxide is a hard wall. Letting the wave functions penetrate the oxide lowers this R/12 by about 4 percent, and keeping only the lowest subband raises it to about 2200 Ω.

**How a real device departs from the model**

The largest departures here come from the parts around the channel. An overlap capacitance of 0.3 fF/µm at each end, a rough value, adds 1.2 fF. The factor becomes (13.210/14.477)² = 0.833 and the channel part of the resistance falls to 159 Ω. A rough source or drain resistance of 200 Ω µm is 100 Ω per end, and by Corollary 2 it adds 50 Ω to the ideal line. At fixed width and inversion charge R/12 is proportional to L, so in the ideal line the end resistances contribute as much as the channel at L ≈ 50/190.5 ≈ 0.26 µm. With the overlap capacitance above, and its current also passing through the end resistances, this length is about 0.40 µm. Even at 1 µm the ends add about a quarter of R/12, so a measured resistance cannot be read as R/12 without separating them.

The TiN electrode breaks (A3). A 50 nm film with a resistivity of 100 µΩ cm has a sheet resistance of 20 Ω. If it is fed at one end of its width, its current falls linearly to zero, as in the open-drain case, and it adds 20 × (2/1)/3 = 13 Ω.

A leakage conductance G across the oxide sets a lower limit on frequency. For G much smaller than ωC it adds G/(ωC)² to Re Z. A WKB estimate of direct tunnelling, with a 3.1 eV barrier and an oxide mass of 0.40 m_e, gives G of about 2 × 10⁻²¹ S. With this value the term equals R/12 near 40 Hz. The estimate is very sensitive to its inputs: an oxide mass of 0.50 m_e lowers G by a factor of a few hundred. It covers tunnelling alone, and other losses can set a much higher limit. Dielectric loss with loss tangent tan δ adds tan δ/(ωC) to Re Z, and a value of only 10⁻⁴ makes this term equal to R/12 near 6 MHz. Defects and traps can raise the limit further. The oxide field is 1.332 V/5 nm = 2.7 MV/cm, well below a rough breakdown field of 10 MV/cm.

The electrons also lie some distance below the oxide. The variational wave function z exp(−bz/2), with

b³ = 12m_z q(qN_dep + 11n/32)/(ε_sħ²), m_z = 0.916 m_e,

and qN_dep = c_ox γ√ψ, puts their mean depth at 3/b = 1.64 nm. This acts like 1.64 × 3.9/11.7 = 0.55 nm of extra oxide, which on its own would lower the oxide capacitance by about 10 percent. Much of the effect on the charge is already in the model, because the subband was set 0.10 eV above the surface band edge. A self-consistent Schrödinger–Poisson solution at the same gate voltage raises R and R/12 by only about 0.5 to 2.5 percent, depending on how many subbands are kept, and lowers C_gc by about 6 percent. With higher subbands included, the mean depth is about 2.1 nm. These figures treat the oxide as a hard wall. With penetration into the oxide and all subbands kept, R falls by about 0.6 percent instead, C_gc falls by about 5 percent and the mean depth is about 2.0 nm. The relation between R and the gate resistance is unaffected, because Lemma 1 uses the actual n₀ and not the way it was computed. Carrier inertia is negligible here: with the relaxation time τ = μm/q, ωτ = 2 × 10⁻⁴ at 1 GHz.

**Remark 3 (use in a compact model).** A model in which the channel charge follows the terminal voltages instantly has v = 0 along this channel, and its gate admittance is purely imaginary. A resistor (C_gc/C_gg)²R/12 in series with C_gg restores the leading loss. It represents the gate port with source, drain and body grounded, at zero drain bias, for frequencies above the limits set by leakage and dielectric loss, and for ωRC_gc up to about 3. There it overstates the loss at a given gate voltage by 5 to 6 percent in the charge model of the example, and by about 3 percent in the ideal line. Overlap capacitance, end resistances and the gate electrode have to be added separately.
